# Logarithmic-Derivative Errors of Kleinman-Bylander, Ultrasoft and Two-Projector Operators for 2p: a numerical check

```python
"""Logarithmic-derivative errors of separable pseudo-operators, hydrogen-like 2p.

Result under test, with E = eps + x and L = u'(R)/u(R):
    L_pseudo - L = 2 x q - 2 x**(2n) (G_pseudo - G)
n : number of projectors; q : norm deficit left uncorrected by the operator;
G : resolvent element of the n-th wave with zero boundary value at R.
Hence the error is of order x for plain Kleinman-Bylander (KB), x**2 for
one-projector ultrasoft (US1) and norm-conserving KB (NCKB), and x**4 for
two-projector ultrasoft (US2). Waves are scaled to phi1(R)=1, phi2(R)=0.
A function u(r) = sum_k c[k] r**(k+2) is stored as its coefficient list c.
Hartree atomic units throughout.
"""
import numpy as np
from numpy.polynomial import legendre, polynomial
from mpmath import mp, mpf, matrix, lu_solve
from scipy.linalg import eigh
from scipy.constants import physical_constants

mp.dps = 40
Z, R = mpf(1), mpf(2)
EPS = -Z**2 / 8
SHIFT = mpf(1)
TERMS = 60
COULOMB = {-1: -Z}


def combine(weights, functions):
    total = [mpf(0)] * max(len(f) for f in functions)
    for weight, f in zip(weights, functions):
        for k, c in enumerate(f):
            total[k] += weight * c
    return total


MOMENT = [R**(k + 5) / (k + 5) for k in range(2 * TERMS + 20)]


def overlap(f, g):
    return sum(a * b * MOMENT[i + j] for i, a in enumerate(f) if a != 0
               for j, b in enumerate(g) if b != 0)


def power_derivative(p, order):
    return (1, p, p * (p - 1))[order] * R**(p - order)


def at_boundary(f, order):
    return sum(c * power_derivative(k + 2, order) for k, c in enumerate(f))


def match(powers, targets):
    rows = [[power_derivative(p, d) for p in powers] for d in range(3)]
    return list(lu_solve(matrix(rows), matrix(targets)))


def regular_solution(potential, energy, source=(), start=0):
    """Regular p-wave solution of (T + potential - energy) u = -source."""
    c = [mpf(start)]
    for k in range(1, TERMS + 1):
        s = mpf(0)
        for p, v in potential.items():
            if 0 <= k - 2 - p < k:
                s += v * c[k - 2 - p]
        if k >= 2:
            s -= energy * c[k - 2]
            if k - 2 < len(source):
                s += source[k - 2]
        c.append(2 * s / (k * (k + 3)))
    return c


# All-electron wave and its energy derivative at fixed boundary value
raw = regular_solution(COULOMB, EPS, start=1)
phi1 = combine([1 / at_boundary(raw, 0)], [raw])
raw = regular_solution(COULOMB, EPS, source=[-c for c in phi1])
phi2 = combine([1, -at_boundary(raw, 0)], [raw, phi1])
waves = [phi1, phi2]

v0, v2, v4 = match([0, 2, 4], [-Z / R, Z / R**2, -2 * Z / R**3])
LOCAL = {0: v0, 2: v2, 4: v4}


def pseudize(f):
    a, b, c = match([2, 4, 6], [at_boundary(f, d) for d in range(3)])
    return [a, mpf(0), b, mpf(0), c]


def apply_local_hamiltonian(f):
    out = [mpf(0)] * (len(f) + 4)
    for k, c in enumerate(f):
        if k >= 2:
            out[k - 2] -= k * (k + 3) * c / 2
        for p, v in LOCAL.items():
            out[k + p] += v * c
    return out


def gram(left, right):
    return matrix([[overlap(f, g) for g in right] for f in left])


def build(pseudo, augmented):
    n = len(pseudo)
    lam = matrix([[EPS]]) if n == 1 else matrix([[EPS, 1], [0, EPS]])
    chi = []
    for j in range(n):
        target = combine([lam[k, j] for k in range(n)], pseudo)
        chi.append(combine([1, -1], [target, apply_local_hamiltonian(pseudo[j])]))
    B = gram(pseudo, chi)
    inverse = B**-1
    beta = [combine([inverse[j, i] for j in range(n)], chi) for i in range(n)]
    Q = mp.zeros(n)
    if augmented:
        Q = gram(waves[:n], waves[:n]) - gram(pseudo, pseudo)
    return dict(n=n, pseudo=pseudo, beta=beta, B=B, Q=Q, D=B + Q * lam)


def pseudo_wave(op, energy):
    n, beta = op["n"], op["beta"]
    free = regular_solution(LOCAL, energy, start=1)
    driven = [regular_solution(LOCAL, energy, source=b) for b in beta]
    strength = op["D"] - energy * op["Q"]
    response = gram(beta, driven)
    first = matrix([overlap(b, free) for b in beta])
    amp = lu_solve(mp.eye(n) - strength * response, strength * first)
    return combine([1] + list(amp), [free] + driven)


def wave(op, energy):
    if op is None:
        return regular_solution(COULOMB, energy, start=1)
    return pseudo_wave(op, energy)


def log_derivative(op, energy):
    u = wave(op, energy)
    return at_boundary(u, 1) / at_boundary(u, 0)


def error(op, x):
    return log_derivative(op, EPS + x) - log_derivative(None, EPS + x)


ps1, ps2 = pseudize(phi1), pseudize(phi2)
bump = [mpf(1), mpf(0), -3 / R**2, mpf(0), 3 / R**4, mpf(0), -1 / R**6]
norm_ae, norm_ps = overlap(phi1, phi1), overlap(ps1, ps1)
deficit = norm_ae - norm_ps
h2, h1 = overlap(bump, bump), overlap(bump, ps1)
disc = h1**2 + h2 * deficit
assert disc > 0
roots = [(-h1 + s * mp.sqrt(disc)) / h2 for s in (1, -1)]
bump_size = min(roots, key=abs)
ps_nc = combine([1, bump_size], [ps1, bump])
ops = {"KB": build([ps1], False), "US1": build([ps1], True),
       "US2": build([ps1, ps2], True), "NCKB": build([ps_nc], False)}
D2 = ops["US2"]["D"]
assert abs(D2[0, 1] - D2[1, 0]) < mpf(10)**-25

# Independent representation: quadrature and Legendre basis, double precision
node, weight = legendre.leggauss(60)
Rf = float(R)
r, w = Rf * (node + 1) / 2, Rf * weight / 2
SIZE = 16
P = legendre.legvander(node, SIZE - 1)
dP = np.column_stack([legendre.legval(node, legendre.legder(row))
                      for row in np.eye(SIZE)]) * 2 / Rf
F_FREE = r[:, None]**2 * P
DF_FREE = 2 * r[:, None] * P + r[:, None]**2 * dP
cut = (1 - r / Rf)[:, None]
F_ZERO, DF_ZERO = F_FREE * cut, DF_FREE * cut - F_FREE / Rf


def on_grid(f):
    return r**2 * polynomial.polyval(r, np.array([float(c) for c in f]))


def to_array(m):
    return np.array([[float(m[i, j]) for j in range(m.cols)]
                     for i in range(m.rows)])


def basis_matrices(op, zero_boundary):
    f, df = (F_ZERO, DF_ZERO) if zero_boundary else (F_FREE, DF_FREE)
    potential = COULOMB if op is None else LOCAL
    v = 1 / r**2 + sum(float(c) * r**p for p, c in potential.items())
    S = f.T @ (w[:, None] * f)
    H = df.T @ (w[:, None] * df) / 2 + f.T @ ((w * v)[:, None] * f)
    if op is not None:
        g = np.array([on_grid(b) for b in op["beta"]]) @ (w[:, None] * f)
        H = H + g.T @ to_array(op["D"]) @ g
        S = S + g.T @ to_array(op["Q"]) @ g
    return (H + H.T) / 2, (S + S.T) / 2, f


E = EPS + SHIFT
Ef, xf = float(E), float(SHIFT)


def variational_log_derivative(op):
    H, S, _ = basis_matrices(op, False)
    edge = np.full(SIZE, Rf**2)
    return 2 / (edge @ np.linalg.solve(H - Ef * S, edge))


def resolvent_element(op, n):
    H, S, f = basis_matrices(op, True)
    if op is None:
        source = on_grid(waves[n - 1])
    else:
        source = on_grid(op["pseudo"][n - 1])
        for i in range(n):
            source = source + on_grid(op["beta"][i]) * float(op["Q"][i, n - 1])
    vec = f.T @ (w * source)
    return vec @ np.linalg.solve(H - Ef * S, vec)


def lowest_pole(op):
    H, S, _ = basis_matrices(op, True)
    level = eigh(H, S, eigvals_only=True)[0]
    u = wave(op, mpf(float(level)))
    assert abs(at_boundary(u, 0) / at_boundary(u, 1)) < 1e-7
    return level


L_ae = log_derivative(None, E)
assert abs(float(L_ae) - variational_log_derivative(None)) < 1e-8
pole_ae = lowest_pole(None)
G_ae = {n: resolvent_element(None, n) for n in (1, 2)}
plain_overlap = basis_matrices(None, False)[1]
expected_order = {"KB": 1, "US1": 2, "US2": 4, "NCKB": 2}
small = mpf(10)**-4
report = {}
for name, op in ops.items():
    n = op["n"]
    L_ps = log_derivative(op, E)
    assert abs(float(L_ps) - variational_log_derivative(op)) < 1e-8
    S_min = eigh(basis_matrices(op, False)[1], plain_overlap,
                 eigvals_only=True)[0]
    assert S_min > 0
    G_ps = resolvent_element(op, n)
    q = norm_ae - overlap(op["pseudo"][0], op["pseudo"][0]) - op["Q"][0, 0]
    norm_term = float(2 * SHIFT * q)
    resolvent_term = -2 * xf**(2 * n) * (G_ps - G_ae[n])
    err = float(L_ps - L_ae)
    assert abs(err - norm_term - resolvent_term) < 1e-7
    order = float(mp.log(abs(error(op, 2 * small) / error(op, small)), 2))
    assert abs(order - expected_order[name]) < 0.01
    report[name] = (float(L_ps), err, norm_term, resolvent_term, G_ps,
                    lowest_pole(op), S_min, order)
slope = error(ops["KB"], small) / small
assert abs(slope / (2 * deficit) - 1) < 0.01


def show(values, digits=6):
    return " ".join(f"{float(v):.{digits}f}" for v in values)


bohr_in_angstrom = physical_constants["Bohr radius"][0] * 1e10
print(f"Z = {float(Z):.0f}, R = {Rf:.1f} bohr, eps = {float(EPS):.3f} hartree")
print(f"test energy E = {Ef:.3f} hartree, x = {xf:.1f} hartree")
print("V_loc coefficients of r^0 r^2 r^4 (a.u.):", show([v0, v2, v4]))
print("pseudo phi1 / r^2, r^0 r^2 r^4 (a.u.):", show(ps1[::2]))
print("pseudo phi2 / r^2, r^0 r^2 r^4 (a.u.):", show(ps2[::2]))
print("norm-conserving bump amplitude (a.u.):", show([bump_size]))
print("norm of phi1, pseudo phi1, deficit (bohr):",
      show([norm_ae, norm_ps, deficit]))
for name in ("KB", "NCKB"):
    print(f"{name} B = D (a.u.):", show([ops[name]["B"][0, 0]]))
print("US1 D (a.u.):", show([ops["US1"]["D"][0, 0]]))
B2, Q2 = ops["US2"]["B"], ops["US2"]["Q"]
print("US2 B11 B12 B21 B22 (a.u.):",
      show([B2[0, 0], B2[0, 1], B2[1, 0], B2[1, 1]]))
print("US2 Q11 Q12 Q22 (a.u.):", show([Q2[0, 0], Q2[0, 1], Q2[1, 1]]))
print("US2 D11 D12 D22 (a.u.):", show([D2[0, 0], D2[0, 1], D2[1, 1]]))
print("L at eps, all-electron (1/bohr):", show([log_derivative(None, EPS)]))
print("L at E, all-electron (1/bohr):", show([L_ae]))
print("G1 G2 all-electron at E (a.u.):", show([G_ae[1], G_ae[2]]))
print(f"lowest pole of L, all-electron (hartree): {pole_ae:.6f}")
for name, row in report.items():
    L_ps, err, norm_term, res_term, G_ps, pole, S_min, order = row
    print(f"{name} L at E (1/bohr): {L_ps:.6f}")
    print(f"{name} error at E: {err:.4e} 1/bohr"
          f" = {err / bohr_in_angstrom:.4e} 1/angstrom")
    print(f"{name} norm term, resolvent term (1/bohr):"
          f" {norm_term:.4e} {res_term:.4e}")
    print(f"{name} pseudo G (a.u.), lowest pole (hartree):"
          f" {G_ps:.6f} {pole:.6f}")
    print(f"{name} smallest overlap eigenvalue, order: {S_min:.4f} {order:.4f}")
    e1, e2 = error(ops[name], mpf("0.01")), error(ops[name], mpf("0.1"))
    print(f"{name} error at x = 0.01, 0.1 hartree (1/bohr):"
          f" {float(e1):.4e} {float(e2):.4e}")
for name in ("US1", "US2", "NCKB"):
    ratio = abs(report[name][1] / report["KB"][1])
    print(f"|error {name}| / |error KB| at E: {ratio:.5f}")
print("success")
```

Running it gives:

```
Z = 1, R = 2.0 bohr, eps = -0.125 hartree
test energy E = 0.875 hartree, x = 1.0 hartree
V_loc coefficients of r^0 r^2 r^4 (a.u.): -0.937500 0.156250 -0.011719
pseudo phi1 / r^2, r^0 r^2 r^4 (a.u.): 0.437500 -0.062500 0.003906
pseudo phi2 / r^2, r^0 r^2 r^4 (a.u.): 0.406532 -0.130318 0.007171
norm-conserving bump amplitude (a.u.): 0.072121
norm of phi1, pseudo phi1, deficit (bohr): 0.583584 0.560373 0.023211
KB B = D (a.u.): -0.028883
NCKB B = D (a.u.): -0.031324
US1 D (a.u.): -0.031784
US2 B11 B12 B21 B22 (a.u.): -0.028883 -0.033677 -0.010465 -0.009636
US2 Q11 Q12 Q22 (a.u.): 0.023211 0.024565 0.023008
US2 D11 D12 D22 (a.u.): -0.031784 -0.013536 0.012053
L at eps, all-electron (1/bohr): 0.500000
L at E, all-electron (1/bohr): -1.724909
G1 G2 all-electron at E (a.u.): 0.528870 0.176084
lowest pole of L, all-electron (hartree): 1.576019
KB L at E (1/bohr): -1.429346
KB error at E: 2.9556e-01 1/bohr = 5.5853e-01 1/angstrom
KB norm term, resolvent term (1/bohr): 4.6422e-02 2.4914e-01
KB pseudo G (a.u.), lowest pole (hartree): 0.404300 1.759966
KB smallest overlap eigenvalue, order: 1.0000 1.0002
KB error at x = 0.01, 0.1 hartree (1/bohr): 4.7029e-04 5.3031e-03
US1 L at E (1/bohr): -1.566528
US1 error at E: 1.5838e-01 1/bohr = 2.9930e-01 1/angstrom
US1 norm term, resolvent term (1/bohr): 0.0000e+00 1.5838e-01
US1 pseudo G (a.u.), lowest pole (hartree): 0.449680 1.720137
US1 smallest overlap eigenvalue, order: 1.0000 2.0002
US1 error at x = 0.01, 0.1 hartree (1/bohr): 2.7305e-06 3.0582e-04
US2 L at E (1/bohr): -1.723332
US2 error at E: 1.5770e-03 1/bohr = 2.9801e-03 1/angstrom
US2 norm term, resolvent term (1/bohr): 0.0000e+00 1.5770e-03
US2 pseudo G (a.u.), lowest pole (hartree): 0.175295 1.580301
US2 smallest overlap eigenvalue, order: 0.9806 4.0002
US2 error at x = 0.01, 0.1 hartree (1/bohr): 1.8795e-12 2.1631e-08
NCKB L at E (1/bohr): -1.692036
NCKB error at E: 3.2873e-02 1/bohr = 6.2122e-02 1/angstrom
NCKB norm term, resolvent term (1/bohr): 4.5918e-41 3.2873e-02
NCKB pseudo G (a.u.), lowest pole (hartree): 0.512434 1.610356
NCKB smallest overlap eigenvalue, order: 1.0000 2.0002
NCKB error at x = 0.01, 0.1 hartree (1/bohr): 3.6723e-07 4.2560e-05
|error US1| / |error KB| at E: 0.53586
|error US2| / |error KB| at E: 0.00534
|error NCKB| / |error KB| at E: 0.11122
success
```
